# The Screened Plasmon Energy of Heavily Doped Silicon: a program that tests the result

```python
# Result under test: the screened plasmon energy of doped silicon,
#   E_p = hbar*sqrt(n e^2/(eps0 eps_b m_c m0)), is about 0.21 eV (near 6 um)
# for n = 1e20 cm^-3, m_c = 0.26, eps_b = 11.7.
# n: mobile electron density; m_c: conductivity mass in electron masses m0;
# eps_b: dielectric constant of the bound electrons; tau: relaxation time;
# alpha: nonparabolicity in gamma(E) = E(1 + alpha E), gamma = kinetic form.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

q, m0, eps0, hbar, c = sc.e, sc.m_e, sc.epsilon_0, sc.hbar, sc.c
density = 1e26            # m^-3
mass_c = 0.26
eps_b = 11.7
temperature = 300.0       # K
mobility = 100e-4         # m^2/Vs, round model value; P or As: about 60-75e-4
mass_l, mass_t = 0.916, 0.19
alpha = 0.5               # 1/eV, rough typical value
bound_resonance = 4.0     # eV, round model parameter


def plasmon_energy(n, mass, eps):
    return hbar * np.sqrt(n * q**2 / (eps0 * eps * mass * m0)) / q


def wavelength_um(energy):
    return sc.h * c / (energy * q) * 1e6


E_free = plasmon_energy(density, 1.0, 1.0)
E_unscreened = plasmon_energy(density, mass_c, 1.0)
E_p = plasmon_energy(density, mass_c, eps_b)
assert abs(E_p - 0.21) < 0.005
assert abs(wavelength_um(E_p) - 6.0) < 0.5


# Charged sheets moving in a fixed positive slab, forces summed sheet by sheet
def sheet_oscillation_energy():
    count, spacing = 30, 1e-9
    rest = (np.arange(count) + 0.5) * spacing
    length = count * spacing
    x = rest + 0.2 * spacing * np.cos(0.7 * np.arange(count))
    v = np.zeros(count)
    sheet_charge = -q * density * spacing

    def acceleration(pos):
        signs = np.sign(pos[:, None] - pos[None, :]).sum(axis=1)
        field = sheet_charge * signs / (2 * eps0 * eps_b)
        field += q * density * (pos - length / 2) / (eps0 * eps_b)
        return -q * field / (mass_c * m0)

    dt = 2e-17
    a = acceleration(x)
    crossings = []
    for step in range(4000):
        old = x[0] - rest[0]
        x = x + v * dt + 0.5 * a * dt**2
        a_new = acceleration(x)
        v = v + 0.5 * (a + a_new) * dt
        a = a_new
        new = x[0] - rest[0]
        if old > 0 >= new:
            crossings.append((step + old / (old - new)) * dt)
    period = (crossings[-1] - crossings[0]) / (len(crossings) - 1)
    return sc.h / period / q


E_sheets = sheet_oscillation_energy()
assert abs(E_sheets / E_p - 1) < 1e-3

# Three valley pairs and the bound electrons coupled by one common field
mass_valleys = 3 / (1 / mass_l + 2 / mass_t)
assert abs(mass_valleys - mass_c) < 0.005
couplings = np.array(
    [plasmon_energy(density / 3, m, 1.0) for m in (mass_l, mass_t, mass_t)]
    + [bound_resonance * np.sqrt(eps_b - 1)])
stiffness = np.outer(couplings, couplings)
stiffness[3, 3] += bound_resonance**2
E_coupled = np.sqrt(np.linalg.eigvalsh(stiffness)[2])
E_valleys = plasmon_energy(density, mass_valleys, eps_b)
dispersion_shift = E_coupled / E_valleys - 1
# tolerance covers the real frequency dependence of the bound response
assert abs(dispersion_shift) < 5e-3

# Optical mass of a partly degenerate electron gas
kT = sc.k * temperature / q
kin = hbar**2 / (2 * m0) / q * 1e18          # eV nm^2
mass_dos = (mass_l * mass_t**2) ** (1 / 3)
dos_factor = 6 / (2 * np.pi**2) * (mass_dos / kin) ** 1.5


def fermi(E, mu):
    return expit((mu - E) / kT)


def filling_integral(mu, al):
    def integrand(E):
        return np.sqrt(E * (1 + al * E)) * (1 + 2 * al * E) * fermi(E, mu)
    return quad(integrand, 0, 1.2, epsabs=1e-12, limit=200)[0]


def chemical_potential(al):
    target = density * 1e-27
    return brentq(lambda mu: dos_factor * filling_integral(mu, al) - target,
                  -0.3, 0.4)


def mass_ratio_formula(mu, al):
    def integrand(E):
        f = fermi(E, mu)
        return (E * (1 + al * E)) ** 1.5 / (1 + 2 * al * E) * f * (1 - f) / kT
    top = quad(integrand, 0, 1.2, epsabs=1e-12, limit=200)[0]
    return filling_integral(mu, al) / (2 / 3 * top)


def wavevector_sum(mu, al, points=90):
    masses = (mass_l, mass_t, mass_t)
    limits = [np.sqrt(1.5 * m / kin) for m in masses]
    axes = [(np.arange(points) + 0.5) * L / points for L in limits]
    k = np.meshgrid(*axes, indexing="ij", sparse=True)

    def band(kx, ky, kz):
        g = kin * (kx**2 / mass_l + (ky**2 + kz**2) / mass_t)
        return 2 * g / (1 + np.sqrt(1 + 4 * al * g))

    f = fermi(band(*k), mu)
    h = 1e-4
    slope_squared = 0.0
    for i in range(3):
        up, down = list(k), list(k)
        up[i], down[i] = k[i] + h, k[i] - h
        slope_squared = slope_squared + ((band(*up) - band(*down)) / (2*h))**2
    inverse_mass = (slope_squared * f * (1 - f) / kT).sum() / f.sum()
    inverse_mass /= 3 * 2 * kin
    cell = np.prod(limits) / points**3
    n_sum = 6 * 2 * 8 * f.sum() * cell / (2 * np.pi) ** 3
    return n_sum * 1e27, 1 / inverse_mass


mu_parabolic = chemical_potential(0.0)
mu_kane = chemical_potential(alpha)
n_par, mass_par = wavevector_sum(mu_parabolic, 0.0)
n_kane, mass_kane = wavevector_sum(mu_kane, alpha)
mass_ratio = mass_ratio_formula(mu_kane, alpha)
assert abs(n_par / density - 1) < 1e-3
assert abs(n_kane / density - 1) < 1e-3
assert abs(mass_par / mass_valleys - 1) < 1e-3
assert abs(mass_kane / mass_valleys / mass_ratio - 1) < 1e-3
E_nonparabolic = plasmon_energy(density, mass_c * mass_ratio, eps_b)


# Damped response; energies in eV
def damping_energy(mob, mass):
    return hbar / (mob * mass * m0 / q) / q


def dielectric(E, Ep, damping):
    return eps_b * (1 - Ep**2 / (E**2 + 1j * E * damping))


def zero_of_real_part(Ep, damping):
    return brentq(lambda E: dielectric(E, Ep, damping).real, 0.02, 1.0)


def reflectance(E, Ep, damping):
    index = np.sqrt(dielectric(E, Ep, damping))
    return abs((index - 1) / (index + 1)) ** 2


tau = mobility * mass_c * m0 / q
damping = damping_energy(mobility, mass_c)
E_zero = zero_of_real_part(E_p, damping)
assert abs(E_zero - np.sqrt(E_p**2 - damping**2)) < 1e-8
energies = np.arange(0.05, 1.0, 1e-5)
E_loss = energies[np.argmax((-1 / dielectric(energies, E_p, damping)).imag)]
damping_kane = damping_energy(mobility, mass_c * mass_ratio)
E_combined = zero_of_real_part(E_nonparabolic, damping_kane)

# Reflectance minimum of a thick layer, first nearly undamped
E_min_ideal = E_p * np.sqrt(eps_b / (eps_b - 1))
weak = reflectance(energies, E_p, damping / 1000)
assert abs(energies[np.argmin(weak)] / E_min_ideal - 1) < 1e-3
R = reflectance(energies, E_p, damping)
E_min = energies[np.argmin(R)]
R_min = R.min()

# Penetration depth from the index, tested against Joule heating
omega = E_p * q / hbar
index_p = np.sqrt(dielectric(E_p, E_p, damping))
depth = c / (2 * omega * index_p.imag)
sigma_real = density * q * mobility / (1 + (omega * tau) ** 2)
depth_joule = index_p.real * eps0 * c / sigma_real
assert abs(depth / depth_joule - 1) < 1e-6

E_half = plasmon_energy(density / 2, mass_c, eps_b)
resistivity = 1 / (density * q * mobility) * 100

print(f"Electron density: {density*1e-6:.1e} cm^-3")
print(f"Conductivity mass: {mass_c:.2f} m0")
print(f"Background dielectric constant: {eps_b:.1f}")
print(f"Temperature: {temperature:.0f} K; kT: {kT:.4f} eV")
print(f"Assumed mobility: {mobility*1e4:.0f} cm^2/Vs")
print(f"Valley masses: {mass_l:.3f} and {mass_t:.3f} m0")
print(f"Nonparabolicity: {alpha:.2f} 1/eV")
print(f"Bound resonance in model: {bound_resonance:.1f} eV")
print(f"Free-electron plasmon energy E_0: {E_free:.4f} eV")
print(f"Product m_c*eps_b: {mass_c*eps_b:.3f}")
print(f"Square root of m_c*eps_b: {np.sqrt(mass_c*eps_b):.3f}")
print(f"Unscreened energy with mass 0.26: {E_unscreened:.4f} eV")
print(f"SCREENED PLASMON ENERGY: {E_p:.4f} eV")
print(f"Angular frequency: {omega:.3e} rad/s")
print(f"VACUUM WAVELENGTH: {wavelength_um(E_p):.2f} um")
print(f"Energy from moving sheets: {E_sheets:.4f} eV")
print(f"Mass from valley average: {mass_valleys:.4f} m0")
print(f"Energy with valley-average mass: {E_valleys:.4f} eV")
print(f"Energy from coupled oscillators: {E_coupled:.4f} eV")
print(f"Shift by background dispersion: {100*dispersion_shift:.2f} %")
print(f"Energy at half activation: {E_half:.4f} eV")
print(f"Wavelength at half activation: {wavelength_um(E_half):.2f} um")
print(f"Chemical potential, parabolic: {mu_parabolic:.4f} eV")
print(f"Chemical potential, nonparabolic: {mu_kane:.4f} eV")
print(f"Parabolic mass from k sum: {mass_par:.4f} m0")
print(f"Nonparabolic mass from k sum: {mass_kane:.4f} m0")
print(f"Optical mass increase factor: {mass_ratio:.4f}")
print(f"Energy with nonparabolic mass: {E_nonparabolic:.4f} eV")
print(f"Shift by nonparabolicity: {100*(E_nonparabolic/E_p-1):.1f} %")
print(f"Relaxation time: {tau*1e15:.1f} fs")
print(f"Damping energy hbar/tau: {damping:.4f} eV")
print(f"omega_p*tau: {omega*tau:.2f}")
print(f"Resistivity: {resistivity:.2e} ohm cm")
print(f"Zero of Re eps with damping: {E_zero:.4f} eV")
print(f"Shift of this zero by damping: {100*(E_zero/E_p-1):.1f} %")
print(f"Peak of Im(-1/eps): {E_loss:.4f} eV")
print(f"Zero of Re eps, damping and new mass: {E_combined:.4f} eV")
print(f"Wavelength of that zero: {wavelength_um(E_combined):.2f} um")
print(f"Reflectance minimum, weak damping: {E_min_ideal:.4f} eV")
print(f"Its wavelength: {wavelength_um(E_min_ideal):.2f} um")
print(f"Reflectance minimum, assumed mobility: {E_min:.4f} eV")
print(f"Its wavelength: {wavelength_um(E_min):.2f} um")
print(f"Reflectance at that minimum: {R_min:.3f}")
print(f"Intensity penetration depth at E_p: {depth*1e9:.0f} nm")
print("finished without a failed check")
```

It prints:

```
Electron density: 1.0e+20 cm^-3
Conductivity mass: 0.26 m0
Background dielectric constant: 11.7
Temperature: 300 K; kT: 0.0259 eV
Assumed mobility: 100 cm^2/Vs
Valley masses: 0.916 and 0.190 m0
Nonparabolicity: 0.50 1/eV
Bound resonance in model: 4.0 eV
Free-electron plasmon energy E_0: 0.3713 eV
Product m_c*eps_b: 3.042
Square root of m_c*eps_b: 1.744
Unscreened energy with mass 0.26: 0.7282 eV
SCREENED PLASMON ENERGY: 0.2129 eV
Angular frequency: 3.235e+14 rad/s
VACUUM WAVELENGTH: 5.82 um
Energy from moving sheets: 0.2129 eV
Mass from valley average: 0.2582 m0
Energy with valley-average mass: 0.2136 eV
Energy from coupled oscillators: 0.2134 eV
Shift by background dispersion: -0.13 %
Energy at half activation: 0.1505 eV
Wavelength at half activation: 8.24 um
Chemical potential, parabolic: 0.0653 eV
Chemical potential, nonparabolic: 0.0612 eV
Parabolic mass from k sum: 0.2582 m0
Nonparabolic mass from k sum: 0.2843 m0
Optical mass increase factor: 1.1008
Energy with nonparabolic mass: 0.2029 eV
Shift by nonparabolicity: -4.7 %
Relaxation time: 14.8 fs
Damping energy hbar/tau: 0.0445 eV
omega_p*tau: 4.78
Resistivity: 6.24e-04 ohm cm
Zero of Re eps with damping: 0.2082 eV
Shift of this zero by damping: -2.2 %
Peak of Im(-1/eps): 0.2117 eV
Zero of Re eps, damping and new mass: 0.1988 eV
Wavelength of that zero: 6.24 um
Reflectance minimum, weak damping: 0.2226 eV
Its wavelength: 5.57 um
Reflectance minimum, assumed mobility: 0.2330 eV
Its wavelength: 5.32 um
Reflectance at that minimum: 0.096
Intensity penetration depth at E_p: 475 nm
finished without a failed check
```
